**Kimball's relations: the slope $g'(0)=\lambda g(0)$ and the $k^{-8}$ tail of the momentum distribution**

In Hartree atomic units with interaction $\lambda/r$ and a smooth external potential, the angle-averaged pair function obeys $g'(0)=\lambda g(0)$, the momentum distribution of either spin tends to $16\pi^2\lambda^2T/k^8$, and the transform of the up–down pair density tends to $-8\pi\lambda T/q^4$. Here $T$ is the on-top up–down pair density integrated over position; in a gas all quantities are taken per unit volume, so that $T$ becomes $n_\uparrow n_\downarrow g_{\uparrow\downarrow}(0)$ and the distribution is the occupation number, and parallel spins with $g_{\uparrow\uparrow}\simeq\gamma r^2$ give $64\pi^2\lambda^2n_\sigma^2\gamma/k^{10}$. The program asserts the cusp coefficients $\lambda/[2(l+1)]$ symbolically, and for Hooke's atom (trap frequency $\omega$, relative energy $\varepsilon$), solved by Chebyshev collocation with no cusp imposed, it asserts the slope, the sign and size of the $p^{-4}$ amplitude, the tail coefficient $C$, the correction $\beta=7\omega+8\varepsilon/3-\lambda^2/3$, the norm and kinetic energy of $n(k)$, the triplet $k^{-10}$ tail and, for the up–down pair density of a singlet–triplet superposition at fixed centre of mass, the need for the angular average. It also asserts the factors $(2a)^2$ and $2a$ in the variational and mixed tails of a trial function with cusp $a$, the nuclear tail $64\pi^2\rho(0)/k^8$ of hydrogen, and the lowest-order perturbation integrals of polarized and unpolarized jellium. For two electrons in a periodic jellium cube at $r_s=2$ bohr it asserts, within 1%, that the $q^{-4}$ and $k^{-8}$ tails match $g_{\uparrow\downarrow}(0)$ extrapolated in the inverse cutoff, and within 8% that the slope of the pair wave function at contact against the inverse cutoff, divided by its extrapolated value, is $2/\pi$. The output gives $T=0.004719$ bohr$^{-3}$, $C=0.74524$ bohr$^{-5}$ and $\beta=6.500$ bohr$^{-2}$ for $\omega=\tfrac12$, and the second-order gas coefficient $0.045032=4/9\pi^2$. For the cube it gives $g_{\uparrow\downarrow}(0)=0.3596$, $g'/g=1.0008$ bohr$^{-1}$ and a fitted tail $0.01267$ against $0.01264$ bohr$^{-8}$ from the formula.

## Check in Python

```python
# Kimball relations, Hartree atomic units, interaction lam/r (physical lam = 1).
# Under test: (A) angle-averaged pair function g'(0) = lam g(0) (parallel: g = gam r^2 (1+lam r/2));
# (B) n_s(k) -> 16 pi^2 lam^2 T / k^8, T = on-top up-down pair density (n_up n_dn g_updn(0) in a gas),
#     with int d^3k/(2pi)^3 n_s = N_s; parallel spins give 64 pi^2 lam^2 n_s^2 gam / k^10;
# (C) Fourier transform of the up-down pair density -> -8 pi lam T / q^4.
# Hooke atom: trap frequency om, relative equation -u''+[l(l+1)/r^2+om^2 r^2/4+lam/r]u = eps u.
import numpy as np
import sympy as sp
from numpy.polynomial import Polynomial, chebyshev
from scipy.special import roots_legendre, roots_hermite, roots_laguerre, spherical_jn
from scipy.fft import rfftn, irfftn
from scipy import constants as sc

pi = np.pi
XQ, WQ = roots_legendre(900)

def close(a, b, tol):
    assert abs(a - b) <= tol * abs(b), (a, b, tol)

def radial(pot, R, N=70):
    """Lowest state of -u''+pot u by Chebyshev collocation; only u(0)=u(R)=0 is imposed."""
    j = np.arange(N + 1)
    x = np.cos(pi * j / N)
    c = np.where((j == 0) | (j == N), 2.0, 1.0) * (-1.0) ** j
    D = np.outer(c, 1 / c) / (x[:, None] - x[None, :] + np.eye(N + 1))
    D -= np.diag(D.sum(axis=1))
    D *= -2 / R
    r = (1 - x) * R / 2
    ev, vec = np.linalg.eig(-(D @ D)[1:-1, 1:-1] + np.diag(pot(r[1:-1])))
    i = np.argmin(ev.real)
    co = chebyshev.chebfit(x, np.r_[0.0, vec[:, i].real, 0.0], N)
    return ev[i].real, normalized(lambda s: chebyshev.chebval(1 - 2 * s / R, co), R), co

def grid(R):
    return R * (XQ + 1) / 2, R * WQ / 2

def normalized(f, R):
    r, w = grid(R)
    s = np.sign(f(1.0)) / np.sqrt(np.sum(w * f(r) ** 2))
    return lambda t: s * f(t)

def origin(f):
    """Value and logarithmic slope at r=0 from a local polynomial fit."""
    r = np.linspace(0.05, 0.9, 60)
    p = Polynomial.fit(r, f(r), 10)
    return p(0.0), p.deriv()(0.0) / p(0.0)

def amp(u, l, R, p):
    """Momentum amplitude; its square is the m-averaged |phi(p)|^2."""
    r, w = grid(R)
    z = np.outer(np.atleast_1d(p), r)
    jl = np.sinc(z / pi) if l == 0 else spherical_jn(l, z)
    return np.sqrt(4 * pi) * jl @ (w * r * u(r))

def n_hooke(ua, ub, l, R, om, k, nh=10, nl=8):
    """One-electron n(k): relative amplitudes folded with the Gaussian of P/2 (variance om/4)."""
    xh, wh = roots_hermite(nh)
    tl, wl = roots_laguerre(nl)
    p = np.sqrt((k - np.sqrt(om / 2) * xh[:, None]) ** 2 + om / 2 * tl[None, :]).ravel()
    a = amp(ua, l, R, p)
    b = a if ub is ua else amp(ub, l, R, p)
    return np.sum(np.outer(wh, wl).ravel() / np.sqrt(pi) * a * b)

def tail(f, ks, power, deg=4):
    """Fit k^power f(k) = C (1 + beta/k^2 + ...)."""
    y = np.array([k ** power * f(k) for k in ks])
    co = Polynomial.fit(1 / ks ** 2, y, deg).convert().coef
    return co[0], co[1] / co[0]

a0 = sc.physical_constants['Bohr radius'][0] * 1e10
eV = sc.physical_constants['Hartree energy in eV'][0]
print(f"1/a0 = {1/a0:.4f} 1/angstrom; mc = {1/sc.alpha:.2f} 1/bohr")

# symbolic cusp, exact Hooke state, local energy of a trial function
r_, c_, lam_, a_, x_ = sp.symbols('r c lam a x', positive=True)
def kin(f, l):
    return -(sp.diff(f, r_, 2) + 2 * sp.diff(f, r_) / r_ - l * (l + 1) * f / r_ ** 2)
for l in range(3):
    f = r_ ** l * (1 + c_ * r_)
    lead = sp.expand((kin(f, l) + lam_ * f / r_) * r_ ** (1 - l)).subs(r_, 0)
    assert sp.simplify(sp.solve(lead, c_)[0] - lam_ / (2 * (l + 1))) == 0
f = (1 + a_ * r_) * sp.exp(-r_ ** 2 / 8)
EL = sp.cancel(sp.simplify(kin(f, 0) / f + r_ ** 2 / 16 + 1 / r_))
eps_exact = sp.simplify(EL.subs(a_, sp.Rational(1, 2)))
assert eps_exact == sp.Rational(5, 4)
assert sp.simplify(sp.cancel(r_ * EL).subs(r_, 0) - (1 - 2 * a_)) == 0
T_exact = float(1 / (4 * sp.pi * sp.integrate(
    sp.expand(r_ ** 2 * (1 + r_ / 2) ** 2 * sp.exp(-r_ ** 2 / 4)), (r_, 0, sp.oo))))

# Hooke atom, opposite spins
ks = np.geomspace(15, 40, 9)
print("Hooke singlet (om Ha, eps Ha, slope 1/bohr, T bohr^-3, C bohr^-5, beta bohr^-2)")
for om, lam in [(1.0, 1.0), (1.0, 2.0), (1.0, -1.0), (0.5, 1.0)]:
    R = np.sqrt(130 / om)
    eps, u0, co0 = radial(lambda r: om ** 2 * r ** 2 / 4 + lam / r, R)
    T, slope = origin(lambda r: (u0(r) / r) ** 2 / (4 * pi))
    close(slope, lam, 1e-5)
    close(tail(lambda p: amp(u0, 0, R, p)[0], ks, 4)[0], -4 * pi * lam * np.sqrt(T), 1e-4)
    C, beta = tail(lambda k: n_hooke(u0, u0, 0, R, om, k), ks, 8)
    Cf, bf = 16 * pi ** 2 * lam ** 2 * T, 7 * om + 8 * eps / 3 - lam ** 2 / 3
    close(C, Cf, 1e-4)
    close(beta, bf, 1e-2)
    print(f" om={om} lam={lam}: eps={eps:.6f} g'/g={slope:.6f} T={T:.6f}")
    print(f"   C fit={C:.5f} formula={Cf:.5f}; beta fit={beta:.3f} formula={bf:.3f}")
close(eps, float(eps_exact), 1e-8)
close(T, T_exact, 1e-6)
E = eps + 1.5 * om
print(f"example om=0.5: E = {E:.6f} Ha = {E*eV:.3f} eV; T exact = {T_exact:.6f} bohr^-3")
print(f" g'/g = {slope/a0:.4f} 1/angstrom; C = {C/a0**5:.3f} angstrom^-5")
n20 = n_hooke(u0, u0, 0, R, om, 20.0)
close(n20, Cf / 20.0 ** 8 * (1 + bf / 400), 2e-3)
print(f" k=20/bohr: n = {n20:.4e}, C/k^8 = {Cf/20.0**8:.4e} bohr^3, ratio {n20*20.0**8/Cf:.4f}")
norm = kinetic = 0.0
for lo, hi, m in [(0, 4, 40), (4, 40, 30)]:
    xk, wk = roots_legendre(m)
    for k, w in zip(lo + (hi - lo) * (xk + 1) / 2, wk * (hi - lo) / 2):
        d = w * k ** 2 / (2 * pi ** 2) * n_hooke(u0, u0, 0, R, om, k, 24, 16)
        norm += d
        kinetic += d * k ** 2
rq, wq = grid(R)
xq = 1 - 2 * rq / R
du = chebyshev.chebval(xq, chebyshev.chebder(co0)) * 2 / R
kin_real = 0.75 * om + np.sum(wq * du ** 2) / np.sum(wq * chebyshev.chebval(xq, co0) ** 2)
close(norm, 1.0, 1e-6)
close(kinetic, kin_real, 1e-5)
print(f" norm of n(k) = {norm:.7f}; kinetic: from n(k) {kinetic:.6f}, real space {kin_real:.6f} Ha")

# parallel spins (l=1, m-averaged, two electrons of one spin); then the up-down density of an s+p superposition at fixed
# center of mass, whose slope depends on direction and obeys (A) only after the angle average
eps1, u1, _ = radial(lambda r: 2 / r ** 2 + om ** 2 * r ** 2 / 4 + 1 / r, R)
G, slope1 = origin(lambda r: 2 * (u1(r) / r ** 2) ** 2 / (4 * pi))
close(slope1, 0.5, 1e-4)
C1, _ = tail(lambda k: 2 * n_hooke(u1, u1, 1, R, om, k), np.geomspace(12, 30, 9), 10)
close(C1, 64 * pi ** 2 * G, 2e-3)
print(f"Hooke triplet om=0.5: eps={eps1:.6f} Ha, slope of g/r^2 = {slope1:.5f} 1/bohr")
print(f" G = {G:.6f} bohr^-5; k^10 n: fit {C1:.4f}, 64 pi^2 G {64*pi**2*G:.4f} bohr^-7")
dens = lambda r, mu: (u0(r) / r + np.sqrt(3) * mu * u1(r) / r) ** 2
xm, wm = roots_legendre(4)
s_avg = origin(lambda r: sum(w * dens(r, m) for m, w in zip(xm, wm)))[1]
s_up, s_dn = origin(lambda r: dens(r, 1.0))[1], origin(lambda r: dens(r, -1.0))[1]
close(s_avg, 1.0, 1e-4)
assert abs(s_up - 1) > 0.1 and abs(s_dn - 1) > 0.1
print(f"s+p mixture slopes: +z {s_up:.4f}, -z {s_dn:.4f}, averaged {s_avg:.5f} 1/bohr")

# trial function with a wrong cusp: variational and mixed estimates
a = 0.25
ut = normalized(lambda r: r * (1 + a * r) * np.exp(-r ** 2 / 8), R)
Tt, st = origin(lambda r: (ut(r) / r) ** 2 / (4 * pi))
S = np.sum(wq * ut(rq) * u0(rq))
Tm = np.sqrt(Tt * T) / S
Cv = tail(lambda k: n_hooke(ut, ut, 0, R, om, k), ks, 8)[0]
Cm = tail(lambda k: n_hooke(ut, u0, 0, R, om, k) / S, ks, 8)[0]
close(st, 2 * a, 1e-5)
close(Cv, 16 * pi ** 2 * (2 * a) ** 2 * Tt, 1e-4)
close(Cm, 16 * pi ** 2 * 2 * a * Tm, 1e-4)
print(f"trial a={a} 1/bohr: g'/g={st:.5f} 1/bohr, T_vmc={Tt:.6f}, T_mixed={Tm:.6f} bohr^-3")
print(f" overlap={S:.6f}; C_vmc={Cv:.5f}, C_mixed={Cm:.5f} bohr^-5")
print(f" C/(16 pi^2 T): vmc {Cv/(16*pi**2*Tt):.5f}, mixed {Cm/(16*pi**2*Tm):.5f}")

# hydrogen: a k^-8 tail without any electron pair
e2, uh, _ = radial(lambda r: -2.0 / r, 36.0)
rho0 = origin(lambda r: (uh(r) / r) ** 2 / (4 * pi))[0]
Ch = tail(lambda k: amp(uh, 0, 36.0, k)[0] ** 2, np.geomspace(10, 30, 9), 8)[0]
close(Ch, 64 * pi ** 2 * rho0, 1e-4)
print(f"hydrogen: E={e2/2:.6f} Ha, rho(0)={rho0:.6f} bohr^-3, C fit={Ch:.3f}, "
      f"formula={64*pi**2*rho0:.3f} bohr^-5")

# electron gas, lowest-order perturbation theory (valid when both final states are empty)
x8, w8 = roots_legendre(8)
def ball(kf, nphi):
    p, mu, ph = np.meshgrid(kf * (x8 + 1) / 2, x8, 2 * pi * np.arange(nphi) / nphi, indexing='ij')
    w = (kf * w8 / 2)[:, None, None] * w8[None, :, None] * p ** 2 * 2 * pi / nphi / (2 * pi) ** 3
    s = np.sqrt(1 - mu ** 2)
    return np.stack([p * s * np.cos(ph), p * s * np.sin(ph), p * mu], -1).reshape(-1, 3), w.ravel()
sq = lambda v: np.sum(v * v, axis=-1)
def gas(k, kfa, kfb, what):
    (p1, w1), (p2, w2) = ball(kfa, 1), ball(kfb, 8)
    p1, p2, w, kv = p1[:, None, :], p2[None, :, :], np.outer(w1, w2), np.array([0, 0, k])
    if what == 'pair':
        dE = (sq(p1 + kv) + sq(p2 - kv) - sq(p1) - sq(p2)) / 2
        return -2 * np.sum(w * 4 * pi / k ** 2 / dE)
    dE = (k ** 2 + sq(p1 + p2 - kv) - sq(p1) - sq(p2)) / 2
    v1, v2 = 4 * pi / sq(kv - p1), 4 * pi / sq(kv - p2)
    return np.sum(w * (v1 ** 2 if what == 'opp' else (v1 - v2) ** 2 / 2) / dE ** 2)
rs, zeta = 2.0, 0.5
dens0 = 3 / (4 * pi * rs ** 3)
nu, nd = dens0 * (1 + zeta) / 2, dens0 * (1 - zeta) / 2
ku, kd, kF = [(6 * pi ** 2 * n) ** (1 / 3) for n in (nu, nd, dens0 / 2)]
kg = ku * np.geomspace(8, 40, 9)
Cu = tail(lambda k: gas(k, ku, kd, 'opp'), kg, 8)[0]
Cd = tail(lambda k: gas(k, kd, ku, 'opp'), kg, 8)[0]
Cs = tail(lambda k: gas(k, ku, kd, 'pair'), kg, 4)[0]
Cp = tail(lambda k: gas(k, ku, ku, 'par'), kg, 10)[0]
hole = sp.series(3 * (sp.sin(x_) - x_ * sp.cos(x_)) / x_ ** 3, x_, 0, 4).removeO()
gam = float(sp.expand(1 - hole ** 2).coeff(x_, 2)) * ku ** 2
close(Cu, 16 * pi ** 2 * nu * nd, 1e-5)
close(Cd, 16 * pi ** 2 * nu * nd, 1e-5)
close(Cs, -8 * pi * nu * nd, 1e-5)
close(Cp, 64 * pi ** 2 * nu ** 2 * gam, 1e-5)
print(f"gas rs={rs} bohr, zeta={zeta}: n_up={nu:.6f}, n_dn={nd:.6f} bohr^-3")
print(f" kF_up={ku:.5f}, kF_dn={kd:.5f} 1/bohr; gam_upup={gam:.5f} bohr^-2")
print(f" k^8 n: up {Cu:.6f}, down {Cd:.6f}, formula {16*pi**2*nu*nd:.6f} bohr^-8")
print(f" first-order g_updn'(0) from q^-4 tail = {-Cs/(8*pi*nu*nd):.6f} 1/bohr")
print(f" k^10 n_upup: fit {Cp:.6f}, formula {64*pi**2*nu**2*gam:.6f} bohr^-10")
tot = lambda k: gas(k, kF, kF, 'opp') + gas(k, kF, kF, 'par')
C0 = tail(tot, kF * np.geomspace(8, 40, 9), 8)[0]
close(C0 / kF ** 6, 8 / (9 * pi ** 2) * 0.5, 1e-5)
print(f"unpolarized: kF={kF:.5f} 1/bohr, alpha={1/(kF*rs):.5f}, free g(0)=1/2")
print(f" (k/kF)^8 n/(alpha rs)^2 -> {C0/kF**6:.6f}; 4/(9 pi^2) = {4/(9*pi**2):.6f}")
for m in (4, 6):
    k = m * kF
    print(f" k={m}kF: n={tot(k):.4e}, ratio to tail {tot(k)*k**8/C0:.4f}, "
          f"same-spin share {gas(k,kF,kF,'par')/tot(k):.4f}")

# two opposite-spin electrons in a periodic jellium cube, plane waves |k,-k>, all orders
V = 2 / dens0
dk = 2 * pi / V ** (1 / 3)
def cube(M, N):
    n = np.rint(np.fft.fftfreq(N) * N)
    nz = np.arange(N // 2 + 1)
    n2 = n[:, None, None] ** 2 + n[None, :, None] ** 2 + nz[None, None, :] ** 2
    k2 = dk ** 2 * n2
    v = 4 * pi / (V * np.where(n2 > 0, k2, np.inf))
    to_r = lambda f: irfftn(f, s=(N, N, N)) * N ** 3
    vr, mask = to_r(v), (n2 <= M * M) & (n2 > 0)
    c = np.zeros(n2.shape)
    c[0, 0, 0] = 1.0
    for it in range(60):
        vc = rfftn(vr * to_r(c)).real / N ** 3
        En = vc[0, 0, 0]
        new = np.where(mask, -vc / (k2 - En), 0.0)
        new[0, 0, 0] = 1.0
        change, c = np.abs(new - c).max(), new
        if change < 1e-11:
            break
    assert change < 1e-11
    psi = to_r(c)
    s = np.sqrt(np.mean(psi ** 2))
    psi, c = psi / s, c / s
    count = 1 + np.sum(mask * np.where(nz > 0, 2, 1)[None, None, :])
    return En, psi[0, 0, 0], (6 * pi ** 2 * count / V) ** (1 / 3), k2, c, V * rfftn(psi ** 2).real / N ** 3
Ea, pa, kca = cube(16, 72)[:3]
Eb, pb, kcb, k2, c, gq = cube(24, 100)
sl = (pa - pb) / (1 / kca - 1 / kcb)
p0 = pb - sl / kcb
g0 = p0 ** 2
sel = (k2 > 64) & (k2 < 225)
Cb = np.polyfit(1 / k2[sel], k2[sel] ** 4 * c[sel] ** 2, 1)[1]
gp = -np.polyfit(1 / k2[sel], k2[sel] ** 2 * gq[sel], 1)[1] / (8 * pi)
Cbf = 16 * pi ** 2 * g0 / V ** 2
# tolerances cover the finite cutoff (a few parts in 1000 in the fits, order 1/kc in the slope)
close(Cb, Cbf, 1e-2)
close(gp, g0, 1e-2)
close(sl / p0, 2 / pi, 8e-2)
print(f"cube rs={rs} bohr: V={V:.4f} bohr^3, L={V**(1/3):.4f} bohr, dk={dk:.4f} 1/bohr")
print(f" pair energy (no Madelung self-term) = {Eb:.6f} Ha; n(k=0) = {c[0,0,0]**2:.5f}")
print(f" kc={kca:.3f}: psi(0)={pa:.5f}; kc={kcb:.3f} 1/bohr: psi(0)={pb:.5f}")
print(f" extrapolated psi(0)={p0:.5f}, g_updn(0)={g0:.4f}")
print(f" cutoff slope/psi(0)={sl/p0:.3f}, 2/pi={2/pi:.3f} 1/bohr")
print(f" g'(0) from q^-4 tail = {gp:.4f} 1/bohr; g'/g = {gp/g0:.4f} 1/bohr")
print(f" k^8 n: fit {Cb:.5f}, formula {Cbf:.5f} bohr^-8")
print(f" k=(8,0,0)dk={8*dk:.3f} 1/bohr: n={c[8,0,0]**2:.4e}, C/k^8={Cbf/(8*dk)**8:.4e}")
print("every check passed")
```

Output:

```
1/a0 = 1.8897 1/angstrom; mc = 137.04 1/bohr
Hooke singlet (om Ha, eps Ha, slope 1/bohr, T bohr^-3, C bohr^-5, beta bohr^-2)
 om=1.0 lam=1.0: eps=2.230121 g'/g=1.000000 T=0.021011
   C fit=3.31789 formula=3.31789; beta fit=12.614 formula=12.614
 om=1.0 lam=2.0: eps=2.857048 g'/g=2.000000 T=0.007086
   C fit=4.47611 formula=4.47611; beta fit=13.285 formula=13.285
 om=1.0 lam=-1.0: eps=0.611853 g'/g=-1.000000 T=0.188996
   C fit=29.84501 formula=29.84501; beta fit=8.298 formula=8.298
 om=0.5 lam=1.0: eps=1.250000 g'/g=1.000000 T=0.004719
   C fit=0.74524 formula=0.74524; beta fit=6.500 formula=6.500
example om=0.5: E = 2.000000 Ha = 54.423 eV; T exact = 0.004719 bohr^-3
 g'/g = 1.8897 1/angstrom; C = 17.959 angstrom^-5
 k=20/bohr: n = 2.9590e-11, C/k^8 = 2.9111e-11 bohr^3, ratio 1.0165
 norm of n(k) = 1.0000000; kinetic: from n(k) 0.664417, real space 0.664418 Ha
Hooke triplet om=0.5: eps=1.609657 Ha, slope of g/r^2 = 0.50000 1/bohr
 G = 0.002633 bohr^-5; k^10 n: fit 1.6633, 64 pi^2 G 1.6633 bohr^-7
s+p mixture slopes: +z 2.8297, -z -0.8297, averaged 1.00000 1/bohr
trial a=0.25 1/bohr: g'/g=0.50000 1/bohr, T_vmc=0.008967, T_mixed=0.006521 bohr^-3
 overlap=0.997617; C_vmc=0.35401, C_mixed=0.51486 bohr^-5
 C/(16 pi^2 T): vmc 0.25000, mixed 0.50000
hydrogen: E=-0.500000 Ha, rho(0)=0.318310 bohr^-3, C fit=201.062, formula=201.062 bohr^-5
gas rs=2.0 bohr, zeta=0.5: n_up=0.022381, n_dn=0.007460 bohr^-3
 kF_up=1.09844, kF_dn=0.76162 1/bohr; gam_upup=0.24132 bohr^-2
 k^8 n: up 0.026367, down 0.026367, formula 0.026367 bohr^-8
 first-order g_updn'(0) from q^-4 tail = 1.000000 1/bohr
 k^10 n_upup: fit 0.076354, formula 0.076354 bohr^-10
unpolarized: kF=0.95958 1/bohr, alpha=0.52106, free g(0)=1/2
 (k/kF)^8 n/(alpha rs)^2 -> 0.045032; 4/(9 pi^2) = 0.045032
 k=4kF: n=1.0148e-06, ratio to tail 1.3599, same-spin share 0.0477
 k=6kF: n=3.3317e-08, ratio to tail 1.1442, same-spin share 0.0218
cube rs=2.0 bohr: V=67.0206 bohr^3, L=4.0620 bohr, dk=1.5468 1/bohr
 pair energy (no Madelung self-term) = -0.017779 Ha; n(k=0) = 0.99461
 kc=24.711: psi(0)=0.61493; kc=37.096 1/bohr: psi(0)=0.60984
 extrapolated psi(0)=0.59968, g_updn(0)=0.3596
 cutoff slope/psi(0)=0.629, 2/pi=0.637 1/bohr
 g'(0) from q^-4 tail = 0.3599 1/bohr; g'/g = 1.0008 1/bohr
 k^8 n: fit 0.01267, formula 0.01264 bohr^-8
 k=(8,0,0)dk=12.375 1/bohr: n=2.3235e-11, C/k^8=2.2992e-11
every check passed
```
